**Torsional balance in a σ²π⁴ metal–metal triple bond**

The program tests a one-electron model of two MO₃ halves joined by a triple bond, whose own torsional energy is E(staggered) − E(eclipsed) = 8·w·b_delta to leading order. Here w is the δ weight mixed into the π bond by the ligands, and b_delta is the metal–metal δ coupling. By diagonalizing a ten-orbital Hamiltonian, it asserts that the torsional energy vanishes without ligands, without δ coupling, or at an M–M–O angle of 90°. It also asserts the closed formulas for the ligand mixing and for w, the second-order relative error of the torsion formula, and the twisting energy of a comparison quadruple bond. Ring energies from Cartesian coordinates are checked against a divided-difference formula, with charge and core repulsion favouring staggered and dispersion favouring eclipsed. For the round parameters chosen, the bond favours eclipsed by 0.0845 eV and the oxygen rings favour staggered by 0.1303 eV, a net staggered preference of 0.046 eV. The output also gives the bond's own torsional energy at two other bond angles and for one case of unequal π donation, the Lennard-Jones part of the effect of outward-pointing alkyl groups, and the thermal mean of cos 3χ at 350 K. These are model energies, not ab initio results for a particular compound.

## Check in Python

```python
"""Torsion of a sigma2 pi4 metal-metal triple bond between two MO3 halves.

Result under test: the bond's own torsional energy is
    E(staggered) - E(eclipsed) = 8 * w * b_delta   (leading order),
where w is the delta weight mixed into the pi bond by the ligands and b_delta
the metal-metal delta coupling; it vanishes if either factor vanishes.
Repulsion between the two ligand rings has the opposite preference: its energy
rises with cos(3 chi) whenever the pair energy, as a function F(c) of the
cosine c of the azimuth difference, has a positive third derivative.

chi: torsion angle (0 eclipsed, 60 degrees staggered); theta: M-M-O angle;
e_sigma, e_pi: angular-overlap energies of one oxygen; b_sigma, b_pi, b_delta:
strengths of metal-metal coupling. Energies in eV, lengths in nm.
The parameters are round model values, not fitted or ab initio ones.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

# ---------- model parameters ----------
b_sigma, b_pi, b_delta = 2.5, 2.0, 0.5
e_sigma, e_pi = 1.6, 0.4
theta = np.radians(103.0)
metal_metal, metal_oxygen, oxygen_carbon = 0.222, 0.190, 0.143
bend = np.radians(50.0)              # 180 degrees minus the M-O-C angle
charge = -0.5                        # oxygen charge in units of e
eps_O, sig_O = 0.007, 0.30           # Lennard-Jones, oxygen
eps_C, sig_C = 0.008, 0.38           # Lennard-Jones, alkyl group
temperature = 350.0
stag = np.pi / 3
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
kT = const.k * temperature / const.e
to_kJ = const.e * const.N_A / 1000

# ---------- d orbitals as unit traceless symmetric tensors ----------
X, Y, Z = np.eye(3)


def sym(u, v):
    return (np.outer(u, v) + np.outer(v, u)) / np.sqrt(2)


def axial(n):
    return np.sqrt(1.5) * (np.outer(n, n) - np.eye(3) / 3)


# order: z2, xz, yz, x2-y2, xy
D_BASIS = [axial(Z), sym(X, Z), sym(Y, Z),
           (np.outer(X, X) - np.outer(Y, Y)) / np.sqrt(2), sym(X, Y)]


def components(tensor):
    return np.array([np.sum(b * tensor) for b in D_BASIS])


def ligand_field(side, turn, th, es, ep_polar, ep_azim, n_lig):
    """5x5 d-orbital matrix; side=+1 if the other metal lies along +z."""
    h = np.zeros((5, 5))
    for k in range(n_lig):
        p = turn + 2 * np.pi * k / n_lig
        n = np.array([np.sin(th) * np.cos(p), np.sin(th) * np.sin(p),
                      side * np.cos(th)])
        u = np.array([np.cos(th) * np.cos(p), np.cos(th) * np.sin(p),
                      -side * np.sin(th)])
        v = np.array([-np.sin(p), np.cos(p), 0.0])
        for energy, tensor in ((es, axial(n)), (ep_polar, sym(n, u)),
                               (ep_azim, sym(n, v))):
            f = components(tensor)
            h += energy * np.outer(f, f)
    return h


def hamiltonian(chi, bd=b_delta, th=theta, es=e_sigma, ep=(e_pi, e_pi),
                n_lig=3):
    hop = np.diag([-b_sigma, b_pi, b_pi, -bd, -bd])
    left = ligand_field(1, 0.0, th, es, ep[0], ep[1], n_lig)
    right = ligand_field(-1, chi, th, es, ep[0], ep[1], n_lig)
    return np.block([[left, hop], [hop, right]])


def bond_energy(chi, pairs=3, **kw):
    return 2 * np.sum(np.linalg.eigvalsh(hamiltonian(chi, **kw))[:pairs])


def bond_torsion(**kw):
    """Positive when the eclipsed form is favoured."""
    return bond_energy(stag, **kw) - bond_energy(0.0, **kw)


# ---------- signs of d-d overlaps by quadrature (Gaussian d functions) ----------
step, R_bohr, exponent = 0.35, 4.2, 0.3
side_grid = np.arange(-7, 7.01, step)
gx, gy, gz = np.meshgrid(side_grid, side_grid, np.arange(-7, 11.3, step),
                         indexing="ij")


def gaussian_d(z):
    g = np.exp(-exponent * (gx**2 + gy**2 + z**2))
    return [(2 * z**2 - gx**2 - gy**2) * g, gx * z * g, gx * gy * g]


overlaps = [np.sum(a * b) / np.sum(a * a)
            for a, b in zip(gaussian_d(gz), gaussian_d(gz - R_bohr))]
# The coupling has the sign opposite to the overlap, as in hamiltonian().
assert overlaps[0] > 0 and overlaps[1] < 0 and overlaps[2] > 0

# ---------- the bond alone has no torsional preference ----------
angles = np.radians(np.linspace(0, 60, 13))


def spread(**kw):
    return np.ptp([bond_energy(a, **kw) for a in angles])


spread_bare = spread(es=0.0, ep=(0.0, 0.0))
spread_no_delta = spread(bd=0.0)
spread_flat = spread(th=np.pi / 2)
assert max(spread_bare, spread_no_delta, spread_flat) < 1e-10
assert spread() > 1e-3               # both ingredients present: torsion appears

# ---------- closed formula for the residual torsion ----------
s = np.sin(theta)**2
octahedral = 3 * e_sigma - 4 * e_pi
mixing = 3 / 8 * octahedral * np.sin(2 * theta) * s
gap = 3 / 8 * (octahedral * (5 * s**2 - 4 * s) + 4 * e_pi * (3 * s - 2))
D = gap + b_pi
weight = 0.5 * (1 - D / np.sqrt(D**2 + 4 * mixing**2))
field = ligand_field(1, 0.0, theta, e_sigma, e_pi, e_pi, 3)
assert abs(field[1, 3] - mixing) < 1e-12
assert abs(field[3, 3] - field[1, 1] - gap) < 1e-12
assert np.max(np.abs(field[0, 1:])) < 1e-12      # z2 stays unmixed

# The delta weight is read from the orbitals of the full matrix.
levels, orbitals = np.linalg.eigh(hamiltonian(0.4, bd=0.0))
z2_share = orbitals[0]**2 + orbitals[5]**2
pi_bond = [i for i in range(3) if z2_share[i] < 0.5]
assert len(pi_bond) == 2             # the three lowest are sigma and two pi
weight_numeric = np.mean([np.sum(orbitals[[3, 4, 8, 9], i]**2)
                          for i in pi_bond])
assert abs(weight_numeric - weight) < 1e-10

torsion_formula = 8 * weight * b_delta
torsion_full = bond_torsion()
assert torsion_full > 0
assert abs(torsion_formula / torsion_full - 1) < 0.06   # neglects b_delta^2
errors = [abs(bond_torsion(bd=b) / (8 * weight * b) - 1) for b in (0.2, 0.1)]
assert 3.5 < errors[0] / errors[1] < 4.5         # error is second order

# ---------- contrast: quadruple bond with four ligands per metal ----------
quad = dict(pairs=4, th=np.pi / 2, n_lig=4)
quad_torsion = bond_energy(np.pi / 4, **quad) - bond_energy(0.0, **quad)
quad_formula = 2 * b_delta - (np.sqrt(octahedral**2 + 4 * b_delta**2)
                              - octahedral)
assert abs(quad_torsion - quad_formula) < 1e-10

# ---------- repulsion of the two ligand rings ----------
height_O = metal_metal / 2 - metal_oxygen * np.cos(theta)
radius_O = metal_oxygen * np.sin(theta)


def ring(height, radius, turn):
    p = turn + 2 * np.pi * np.arange(3) / 3
    return np.column_stack([radius * np.cos(p), radius * np.sin(p),
                            np.full(3, height)])


def distances(chi, one=(height_O, radius_O), two=(height_O, radius_O)):
    a, b = ring(-one[0], one[1], 0.0), ring(two[0], two[1], chi)
    return np.linalg.norm(a[:, None] - b[None], axis=2)


def v_charge(d):
    return coulomb * charge**2 / d


def v_core(d, eps=eps_O, sig=sig_O):
    return 4 * eps * (sig / d)**12


def v_dispersion(d, eps=eps_O, sig=sig_O):
    return -4 * eps * (sig / d)**6


def v_total(d):
    return v_charge(d) + v_core(d) + v_dispersion(d)


def ring_energy(chi, pair):
    return np.sum(pair(distances(chi)))


def ring_torsion(pair):
    """Positive when the staggered form is favoured."""
    return ring_energy(0.0, pair) - ring_energy(stag, pair)


A = 4 * height_O**2 + 2 * radius_O**2
B = 2 * radius_O**2
chi0, h = np.radians(17.0), 1e-4
for pair in (v_charge, v_core, v_dispersion):
    c = np.cos(chi0 + 2 * np.pi * np.arange(3) / 3)
    slope = (pair(np.sqrt(A - B * (c + h)))
             - pair(np.sqrt(A - B * (c - h)))) / (2 * h)
    divided = ((slope[2] - slope[1]) / (c[2] - c[1])
               - (slope[1] - slope[0]) / (c[1] - c[0])) / (c[2] - c[0])
    direct = ((ring_energy(chi0 + h, pair) - ring_energy(chi0 - h, pair))
              / (np.cos(3 * (chi0 + h)) - np.cos(3 * (chi0 - h))))
    assert abs(direct / (0.75 * divided) - 1) < 1e-4
for pair in (v_charge, v_core):
    assert np.all(np.diff([ring_energy(a, pair) for a in angles]) < 0)
assert ring_torsion(v_dispersion) < 0            # attraction acts oppositely
assert abs(ring_torsion(lambda d: (d**2 - 0.1)**2)) < 1e-12

# ---------- balance of bond and ligands ----------
ligand_torsion = ring_torsion(v_total)
net = ligand_torsion - torsion_full
scan = np.radians(np.arange(0, 121, 2))
profile = np.array([bond_energy(a) + ring_energy(a, v_total) for a in scan])
best = np.degrees(scan[np.argmin(profile)])
assert net > 0 and abs(best - 60) < 1e-6
critical = brentq(lambda b: bond_torsion(bd=b) - ligand_torsion, 0.1, 1.5)

# ---------- sizes of neglected effects ----------
uneven = bond_torsion(ep=(0.2, 0.6))
angle_low, angle_high = [bond_torsion(th=np.radians(a)) for a in (100, 106)]


def carbon_site(direction):
    return (height_O - oxygen_carbon * np.cos(direction),
            radius_O + oxygen_carbon * np.sin(direction))


distal, proximal = carbon_site(theta + bend), carbon_site(theta - bend)


def alkyl_energy(chi):
    oxygen = (height_O, radius_O)
    eps_mix, sig_mix = np.sqrt(eps_O * eps_C), (sig_O + sig_C) / 2
    total = 0.0
    for one, two, eps, sig in ((distal, distal, eps_C, sig_C),
                               (distal, oxygen, eps_mix, sig_mix),
                               (oxygen, distal, eps_mix, sig_mix)):
        d = distances(chi, one, two)
        total += np.sum(v_core(d, eps, sig) + v_dispersion(d, eps, sig))
    return total


alkyl_torsion = alkyl_energy(0.0) - alkyl_energy(stag)
close_ecl = distances(0.0, proximal, proximal).min()
close_stag = distances(stag, proximal, proximal).min()
boltz = np.exp(-(profile[:-1] - profile.min()) / kT)     # one full period
mean_cos = np.sum(boltz * np.cos(3 * scan[:-1])) / np.sum(boltz)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("Inputs (round model values)")
show("b_sigma", b_sigma, "eV", 2)
show("b_pi", b_pi, "eV", 2)
show("b_delta", b_delta, "eV", 2)
show("e_sigma", e_sigma, "eV", 2)
show("e_pi", e_pi, "eV", 2)
show("Mo-Mo-O angle", np.degrees(theta), "degrees", 1)
show("Mo-Mo length", metal_metal, "nm", 3)
show("Mo-O length", metal_oxygen, "nm", 3)
show("O-C length", oxygen_carbon, "nm", 3)
show("Mo-O-C angle", 180 - np.degrees(bend), "degrees", 1)
show("oxygen charge", charge, "e", 2)
print(f"Lennard-Jones O: {eps_O} eV, {sig_O} nm; alkyl: {eps_C} eV, {sig_C} nm")
print("Bond")
print("Gaussian d overlaps sigma, pi, delta:",
      " ".join(f"{x:.4f}" for x in overlaps))
print(f"Largest torsional spread, bare bond: {spread_bare:.1e} eV")
print(f"Same, ligands on but b_delta = 0: {spread_no_delta:.1e} eV")
print(f"Same, b_delta on but theta = 90 degrees: {spread_flat:.1e} eV")
show("3 e_sigma - 4 e_pi", octahedral, "eV", 2)
show("pi-delta mixing element g", mixing, "eV")
show("h_delta - h_pi", gap, "eV")
show("D", D, "eV")
show("delta weight w in pi bond", weight, "", 5)
show("pi bonding energy 4 b_pi", 4 * b_pi, "eV", 2)
show("E(stag)-E(ecl), 8 w b_delta", torsion_formula, "eV")
show("E(stag)-E(ecl), full matrix", torsion_full, "eV")
show("same in kJ/mol", torsion_full * to_kJ, "kJ/mol", 2)
show("quadruple bond, E(45 deg)-E(0)", quad_torsion, "eV")
print("Ligand rings, E(ecl)-E(stag)")
show("nearest O-O, eclipsed", distances(0.0).min(), "nm")
show("nearest O-O, staggered", distances(stag).min(), "nm")
show("charge repulsion", ring_torsion(v_charge), "eV")
show("core repulsion", ring_torsion(v_core), "eV")
show("dispersion", ring_torsion(v_dispersion), "eV")
show("ligand total", ligand_torsion, "eV")
print("Balance")
show("net E(ecl)-E(stag)", net, "eV")
show("net in kJ/mol", net * to_kJ, "kJ/mol", 2)
show("torsion angle of the minimum", best, "degrees", 1)
show("b_delta that would reverse the preference", critical, "eV", 3)
print("Neglected effects")
show("bond torsion, e_pi polar 0.2, azimuthal 0.6 eV", uneven, "eV")
show("bond torsion at theta = 100 degrees", angle_low, "eV")
show("bond torsion at theta = 106 degrees", angle_high, "eV")
show("distal alkyl groups, Lennard-Jones E(ecl)-E(stag)", alkyl_torsion, "eV")
show("proximal C-C distance, eclipsed", close_ecl, "nm")
show("proximal C-C distance, staggered", close_stag, "nm")
print(f"kT at {temperature:.0f} K: {kT:.4f} eV; net/kT: {net / kT:.2f}")
show("thermal mean of cos(3 chi), -1 if rigidly staggered", mean_cos, "", 3)
print("ALL CHECKS PASSED")
```

It prints:

```
Inputs (round model values)
b_sigma: 2.50 eV
b_pi: 2.00 eV
b_delta: 0.50 eV
e_sigma: 1.60 eV
e_pi: 0.40 eV
Mo-Mo-O angle: 103.0 degrees
Mo-Mo length: 0.222 nm
Mo-O length: 0.190 nm
O-C length: 0.143 nm
Mo-O-C angle: 130.0 degrees
oxygen charge: -0.50 e
Lennard-Jones O: 0.007 eV, 0.3 nm; alkyl: 0.008 eV, 0.38 nm
Bond
Gaussian d overlaps sigma, pi, delta: 0.2326 -0.3045 0.0709
Largest torsional spread, bare bond: 0.0e+00 eV
Same, ligands on but b_delta = 0: 6.2e-15 eV
Same, b_delta on but theta = 90 degrees: 8.9e-15 eV
3 e_sigma - 4 e_pi: 3.20 eV
pi-delta mixing element g: -0.4994 eV
h_delta - h_pi: 1.3599 eV
D: 3.3599 eV
delta weight w in pi bond: 0.02073
pi bonding energy 4 b_pi: 8.00 eV
E(stag)-E(ecl), 8 w b_delta: 0.0829 eV
E(stag)-E(ecl), full matrix: 0.0845 eV
same in kJ/mol: 8.16 kJ/mol
quadruple bond, E(45 deg)-E(0): 0.8474 eV
Ligand rings, E(ecl)-E(stag)
nearest O-O, eclipsed: 0.3075 nm
nearest O-O, staggered: 0.3589 nm
charge repulsion: 0.1123 eV
core repulsion: 0.0442 eV
dispersion: -0.0262 eV
ligand total: 0.1303 eV
Balance
net E(ecl)-E(stag): 0.0458 eV
net in kJ/mol: 4.42 kJ/mol
torsion angle of the minimum: 60.0 degrees
b_delta that would reverse the preference: 0.752 eV
Neglected effects
bond torsion, e_pi polar 0.2, azimuthal 0.6 eV: 0.0632 eV
bond torsion at theta = 100 degrees: 0.0498 eV
bond torsion at theta = 106 degrees: 0.1287 eV
distal alkyl groups, Lennard-Jones E(ecl)-E(stag): -0.0050 eV
proximal C-C distance, eclipsed: 0.1354 nm
proximal C-C distance, staggered: 0.3285 nm
kT at 350 K: 0.0302 eV; net/kT: 1.52
thermal mean of cos(3 chi), -1 if rigidly staggered: -0.344
ALL CHECKS PASSED
```
